# Barrier height from an exponential fit to tunneling resistance: test program

```python
"""Result under test: the leading 3D tunneling resistance-area product is
RA = C*d*exp(2*kappa*d), so a pure exponential fit at d1 and d2 returns
phi_fit/phi = (1 + log(d2/d1)/(2*kappa*(d2-d1)))**2.
phi: barrier above Fermi level (eV); d: thickness (nm); kappa: decay (1/nm);
EF: electrode Fermi energy (eV); k: transverse wave number (1/nm).
Rectangular barrier, free mass, elastic transport, both spins included.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import digamma

K = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 2m/hbar^2, 1/(eV nm^2)
G0 = 2 * sc.e**2 / sc.h                          # S
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm
KT = sc.k * 300 / sc.e                          # eV
phi, EF, d1, d2 = 1.0, 5.0, 1.0, 2.0
kappa = np.sqrt(K * phi)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def quadrature(a, b):
    return a + (b - a) * (NODES + 1) / 2, WEIGHTS * (b - a) / 2


def transmission(k, d, height=phi, fermi=EF):
    kz2 = K * fermi - k**2
    q2 = K * height + k**2
    top = 4 * kz2 * q2
    return top / (top + (kz2 + q2)**2 * np.sinh(np.sqrt(q2) * d)**2)


def conductance(d, height=phi, fermi=EF, dim=2):
    """Exact transmission summed over dim transverse dimensions."""
    if dim == 0:
        return G0 * transmission(0.0, d, height, fermi)
    decay = np.sqrt(K * height)
    kmax = min(np.sqrt(K * fermi), np.sqrt(60 * decay / d))
    k, w = quadrature(0, kmax)
    measure = k / (2 * np.pi) if dim == 2 else 1 / np.pi
    return G0 * np.sum(w * measure * transmission(k, d, height, fermi))


def asymptotic_conductance(d, height=phi, fermi=EF):
    decay = np.sqrt(K * height)
    t0 = 16 * height * fermi / (height + fermi)**2
    return G0 * t0 * decay / (4 * np.pi * d) * np.exp(-2 * decay * d)


def fitted_height(r1, r2, mass=1.0):
    slope = np.log(r2 / r1) / (d2 - d1)
    return (slope / 2)**2 / (K * mass)


# Transmission formula against direct solution of the matching equations
for k in (0.0, 3.0, 8.0):
    kz, q, d = np.sqrt(K * EF - k**2), np.sqrt(K * phi + k**2), 0.4
    down, up = np.exp(-q * d), np.exp(q * d)
    matrix = np.array([[1, -1, -1, 0], [-1j * kz, q, -q, 0],
                       [0, down, up, -1],
                       [0, -q * down, q * up, -1j * kz]])
    amplitudes = np.linalg.solve(matrix, np.array([-1, -1j * kz, 0, 0]))
    assert abs(abs(amplitudes[3])**2 / transmission(k, d) - 1) < 1e-9

# Leading conductance and its next correction against exact quadrature
next_coefficient = 3 - 2 * phi / EF
thick_ratio = conductance(20) / asymptotic_conductance(20)
numeric_coefficient = (thick_ratio - 1) * 2 * kappa * 20
# The remaining error is of relative order 1/(2*kappa*d), below one percent
assert abs(numeric_coefficient - next_coefficient) < 0.05

# Cause of the power law: number of transverse dimensions
powers = []
for dim in (0, 1, 2):
    log_ratio = np.log(conductance(20, dim=dim) / conductance(40, dim=dim))
    powers.append((log_ratio - 2 * kappa * 20) / np.log(2))
    # Next order changes the measured power by about one percent
    assert abs(powers[-1] - dim / 2) < 0.02

# Main numerical result
ra1, ra2 = [1 / asymptotic_conductance(d) * 1e-6 for d in (d1, d2)]
height_fit = fitted_height(ra1, ra2)
excess = np.log(d2 / d1) / (2 * kappa * (d2 - d1))
assert abs(height_fit / phi - (1 + excess)**2) < 1e-10
assert abs(height_fit / phi - 1.14) < 0.005
height_1d = fitted_height(1 / conductance(d1, dim=0),
                          1 / conductance(d2, dim=0))
assert abs(height_1d - phi) < 1e-3
exact1, exact2 = [1 / conductance(d) * 1e-6 for d in (d1, d2)]
height_exact = fitted_height(exact1, exact2)
height_cured = fitted_height(exact1 / d1, exact2 / d2)
assert abs(height_cured - phi) < abs(height_exact - phi)
area1, area2 = [4 * np.pi**2 * conductance(d) / conductance(d, dim=0)
                for d in (d1, d2)]
height_low_ef = fitted_height(1 / conductance(d1, fermi=2.0),
                              1 / conductance(d2, fermi=2.0))


# Thermal average of the exact conductance
def thermal_conductance(d):
    energy, w = quadrature(-0.5, 0.5)
    kernel = 1 / (4 * KT * np.cosh(energy / (2 * KT))**2)
    values = [conductance(d, phi - e, EF + e) for e in energy]
    return np.sum(w * kernel * values)


thermal = []
for d in (d1, d2):
    thermal.append(thermal_conductance(d))
    step = 1e-3
    rate = np.log(conductance(d, phi - step, EF + step)
                  / conductance(d, phi + step, EF - step)) / (2 * step)
    x = np.pi * rate * KT
    # The sine formula omits curvature of log conductance: below 2 percent
    assert abs(thermal[-1] / conductance(d) / (x / np.sin(x)) - 1) < 0.02
height_thermal = fitted_height(1 / thermal[0], 1 / thermal[1])


# WKB current through a biased barrier; common prefactors are omitted
def biased_conductance(d, volt):
    total = 0.0
    for a, b in ((0, volt), (volt, 5.0)):
        depth, w = quadrature(a, b)
        left, right = phi + depth, phi + depth - volt
        action = 4 / 3 * np.sqrt(K) * d / volt * (left**1.5 - right**1.5)
        total += np.sum(w * np.minimum(depth, volt) * np.exp(-action))
    return total / volt


for d in (d1, d2):
    closed = np.exp(-2 * kappa * d) * (kappa / d + 1 / (2 * d**2)) / K
    assert abs(biased_conductance(d, 1e-3) / closed - 1) < 1e-3
height_wkb = fitted_height(1 / biased_conductance(d1, 1e-3),
                           1 / biased_conductance(d2, 1e-3))
read_bias, breakdown = 0.1, 10.0                 # V, MV/cm (rough)
height_bias = fitted_height(1 / biased_conductance(d1, read_bias),
                            1 / biased_conductance(d2, read_bias))

# Static image potential between two metal planes
theta = (np.arange(4000) + 0.5) * np.pi / 4000
U = (1 - np.cos(theta)) / 2
UW = np.sin(theta) * np.pi / 8000


def image_lowering(u, d, eps):
    return -COULOMB / (4 * eps * d) * (digamma(u) + digamma(1 - u)
                                       + 2 * np.euler_gamma)


def image_action(d, eps, depth=0.0):
    barrier = phi + depth - image_lowering(U, d, eps)
    return 2 * d * np.sum(UW * np.sqrt(K * np.maximum(barrier, 0)))


def image_conductance(d, eps):
    depth, w = quadrature(0, 5.0)
    return sum(wi * np.exp(-image_action(d, eps, e))
               for e, wi in zip(depth, w))


n = np.arange(-20000, 20001)
for u in (0.2, 0.5):
    same_sign = np.sum(1 / (2 * np.abs(n[n != 0])))
    opposite = np.sum(1 / np.abs(2 * n - 2 * u))
    explicit = COULOMB / (2 * 3.0) * (opposite - same_sign)
    assert abs(explicit - image_lowering(u, 1.0, 3.0)) < 1e-6
image_power = -kappa * COULOMB / 3.0 / (2 * phi)
image_numeric = (image_action(80, 3.0) - image_action(40, 3.0)
                 - 2 * kappa * 40) / np.log(2)
# Finite-thickness terms fall as 1/d, up to a logarithm
assert abs(image_numeric - image_power) < 0.03
height_image = [fitted_height(1 / image_conductance(d1, eps),
                              1 / image_conductance(d2, eps))
                for eps in (3.0, 10.0)]

# Gaussian roughness and a thickness-step calibration error
roughness, step_error = 0.1, 0.05
x, w = np.polynomial.hermite.hermgauss(20)
rough = [np.sum(w * [conductance(d + np.sqrt(2) * roughness * t)
                     for t in x]) / np.sqrt(np.pi) for d in (d1, d2)]
height_rough = fitted_height(1 / rough[0], 1 / rough[1])
height_step = fitted_height(1 / conductance(d1),
                            1 / conductance(d2 + step_error))

# Isotropic barrier mass: integrate the WKB transverse window directly
mass = 0.4
depth, w = quadrature(0, 20.0)
mass_thick = []
for d in (20.0, 40.0):
    relative = np.sqrt(K * mass * (phi + depth / d)) - np.sqrt(K * mass * phi)
    mass_thick.append(np.sum(w * np.exp(-2 * d * relative)) / d)
# Thick-barrier window must halve; next order is about one percent
assert abs(mass_thick[0] / mass_thick[1] - 2) < 0.04
kappa_mass = np.sqrt(K * mass * phi)
mass_ratio = d2 / d1 * np.exp(2 * kappa_mass * (d2 - d1))
height_right_mass = fitted_height(1.0, mass_ratio, mass)
height_free_mass = fitted_height(1.0, mass_ratio)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Input barrier height", phi, "eV")
show("Input electrode Fermi energy", EF, "eV")
show("Input thickness d1", d1, "nm")
show("Input thickness d2", d2, "nm")
show("Decay constant kappa", kappa, "1/nm", 5)
show("True slope 2*kappa", 2 * kappa, "1/nm", 5)
show("Prefactor slope ln(d2/d1)/(d2-d1)", np.log(d2/d1)/(d2-d1), "1/nm")
show("Apparent slope", np.log(ra2 / ra1) / (d2 - d1), "1/nm", 5)
show("Matching factor T0", 16 * phi * EF / (phi + EF)**2, "(no unit)")
show("Asymptotic RA at d1", ra1, "ohm um^2")
show("Asymptotic RA at d2", ra2, "ohm um^2")
show("Asymptotic RA ratio", ra2 / ra1, "(no unit)", 5)
show("Fractional slope excess", 100 * excess, "%")
show("Fitted height, leading law", height_fit, "eV", 5)
show("Overestimate, leading law", 100 * (height_fit / phi - 1), "%")
show("Overestimate, linear part", 200 * excess, "%")
show("Overestimate, squared part", 100 * excess**2, "%", 3)
show("Fitted height, normal incidence only", height_1d, "eV", 6)
for dim, power in enumerate(powers):
    show(f"RA power of d, {dim} transverse dimensions", power, "(no unit)")
show("Next-order coefficient, formula", next_coefficient, "(no unit)")
show("Next-order coefficient, quadrature", numeric_coefficient, "(no unit)")
show("Exact-integral RA at d1", exact1, "ohm um^2")
show("Exact-integral RA at d2", exact2, "ohm um^2")
show("Fitted height, exact integral", height_exact, "eV")
show("Height from exact RA/d", height_cured, "eV")
show("Gaussian k-window area at d1", np.pi * kappa / d1, "1/nm^2")
show("Gaussian k-window area at d2", np.pi * kappa / d2, "1/nm^2")
show("Exact effective k-window area at d1", area1, "1/nm^2")
show("Exact effective k-window area at d2", area2, "1/nm^2")
show("Exact fitted height, Fermi energy 2 eV", height_low_ef, "eV")
show("Thermal energy at 300 K", KT, "eV")
show("Thermal conductance gain at d1", 100*(thermal[0]/conductance(d1)-1), "%")
show("Thermal conductance gain at d2", 100*(thermal[1]/conductance(d2)-1), "%")
show("Exact fitted height at 300 K", height_thermal, "eV")
show("WKB baseline fitted height", height_wkb, "eV")
show("Read bias", read_bias, "V")
show("Read field at d1", read_bias / d1 * 10, "MV/cm")
show("Rough breakdown field, input", breakdown, "MV/cm")
show("Voltage at that breakdown field, d1", breakdown * d1 / 10, "V")
show("WKB fitted height at read bias", height_bias, "eV")
show("Image lowering at midplane, d1, eps_r=3",
     image_lowering(0.5, d1, 3.0), "eV")
show("Image change in RA power, eps_r=3, formula", image_power, "(no unit)")
show("Image change in RA power, quadrature", image_numeric, "(no unit)")
show("WKB fitted height with images, eps_r=3", height_image[0], "eV")
show("WKB fitted height with images, eps_r=10", height_image[1], "eV")
show("Thickness roughness, rms", roughness, "nm")
show("Exact fitted height with roughness", height_rough, "eV")
show("Thickness-step error", step_error, "nm")
show("Exact fitted height with step error", height_step, "eV")
show("Rough barrier mass, input", mass, "free-electron masses")
show("Leading fitted height, correct mass used", height_right_mass, "eV")
show("Leading fitted height, free mass assumed", height_free_mass, "eV")
print("all tests passed")
```

Running it gives:

```
Input barrier height: 1 eV
Input electrode Fermi energy: 5 eV
Input thickness d1: 1 nm
Input thickness d2: 2 nm
Decay constant kappa: 5.1232 1/nm
True slope 2*kappa: 10.246 1/nm
Prefactor slope ln(d2/d1)/(d2-d1): 0.6931 1/nm
Apparent slope: 10.939 1/nm
Matching factor T0: 2.222 (no unit)
Asymptotic RA at d1: 401.4 ohm um^2
Asymptotic RA at d2: 2.262e+07 ohm um^2
Asymptotic RA ratio: 56358 (no unit)
Fractional slope excess: 6.765 %
Fitted height, leading law: 1.1399 eV
Overestimate, leading law: 13.99 %
Overestimate, linear part: 13.53 %
Overestimate, squared part: 0.458 %
Fitted height, normal incidence only: 0.999998 eV
RA power of d, 0 transverse dimensions: 0 (no unit)
RA power of d, 1 transverse dimensions: 0.5041 (no unit)
RA power of d, 2 transverse dimensions: 1.009 (no unit)
Next-order coefficient, formula: 2.6 (no unit)
Next-order coefficient, quadrature: 2.615 (no unit)
Exact-integral RA at d1: 314.3 ohm um^2
Exact-integral RA at d2: 1.995e+07 ohm um^2
Fitted height, exact integral: 1.165 eV
Height from exact RA/d: 1.023 eV
Gaussian k-window area at d1: 16.09 1/nm^2
Gaussian k-window area at d2: 8.047 1/nm^2
Exact effective k-window area at d1: 20.56 1/nm^2
Exact effective k-window area at d2: 9.124 1/nm^2
Exact fitted height, Fermi energy 2 eV: 1.153 eV
Thermal energy at 300 K: 0.02585 eV
Thermal conductance gain at d1: 1.942 %
Thermal conductance gain at d2: 10.19 %
Exact fitted height at 300 K: 1.149 eV
WKB baseline fitted height: 1.149 eV
Read bias: 0.1 V
Read field at d1: 1 MV/cm
Rough breakdown field, input: 10 MV/cm
Voltage at that breakdown field, d1: 1 V
WKB fitted height at read bias: 1.143 eV
Image lowering at midplane, d1, eps_r=3: 0.3327 eV
Image change in RA power, eps_r=3, formula: -1.23 (no unit)
Image change in RA power, quadrature: -1.23 (no unit)
WKB fitted height with images, eps_r=3: 0.9631 eV
WKB fitted height with images, eps_r=10: 1.088 eV
Thickness roughness, rms: 0.1 nm
Exact fitted height with roughness: 1.184 eV
Thickness-step error: 0.05 nm
Exact fitted height with step error: 1.281 eV
Rough barrier mass, input: 0.4 free-electron masses
Leading fitted height, correct mass used: 1.225 eV
Leading fitted height, free mass assumed: 0.4901 eV
all tests passed
```
